# Microcanonical decomposition rates from a high-pressure Arrhenius law: two derivations: test program

```python
"""
Result under test: if the high-pressure rate constant is A*exp(-E_inf/(kB*T))
at all temperatures, with constant A and E_inf >= 0, the microcanonical rate is
    k(E) = A * rho(E - E_inf) / rho(E)  for E >= E_inf, and zero below.
rho: reactant density of states, E: energy above the reactant ground level,
Q: reactant partition function, beta = 1/(kB*T). Energies are in eV.
The reactant has harmonic vibrations and an active classical spherical rotor.
Parameters are round values in the rough regime of silane losing H2.
"""
import numpy as np
import sympy as sp
from scipy import constants as sc
from scipy.special import gamma

KB = sc.k / sc.e
A = 3.0e15                  # 1/s
E_INF = 2.5                 # eV
MODES = [(270, 4), (120, 2), (113, 3)]   # quantum in meV, degeneracy
ROT_B = 0.35e-3             # rotational constant, eV
SYMMETRY = 12
ROT = np.sqrt(np.pi) / (SYMMETRY * ROT_B**1.5)
E_MAX_MEV = 7000
T_REF = 1000.0
WIDTH = 0.020               # Gaussian energy averaging, eV


def vibrational_counts(per_mev, stretch_anharmonicity=0):
    """Number of vibrational states at each grid energy."""
    size = E_MAX_MEV * per_mev
    counts = np.zeros(size)
    counts[0] = 1.0
    for quantum, degeneracy in MODES:
        x = stretch_anharmonicity if quantum == 270 else 0
        for _ in range(degeneracy):
            new = np.zeros(size)
            v, previous = 0, -1
            while True:
                level = quantum * v - x * v * (v - 1)
                index = level * per_mev
                if index >= size or level <= previous:
                    break
                new[index:] += counts[:size - index]
                previous = level
                v += 1
            counts = new
    return counts


def cell_density(counts, cell, power=1.5, shift=0.0):
    """Cell averages of ROT*sum (E-shift-level)^(power-1)/Gamma(power)."""
    size = len(counts)
    whole = int(np.floor(shift / cell + 1e-9))
    fraction = max(shift / cell - whole, 0.0)
    edges = np.clip(np.arange(size + 1) - fraction, 0.0, None)
    kernel = np.diff(edges**power) * cell**(power - 1) / gamma(power + 1)
    unshifted = np.convolve(counts, kernel)[:size]
    result = np.zeros(size)
    result[whole:] = unshifted[:size - whole]
    return ROT * result


def point_density(counts, cell, energy):
    """Density of states at one energy by explicit sum over levels."""
    excess = energy - np.arange(len(counts)) * cell
    open_levels = excess > 0
    return ROT * np.sum(counts[open_levels]
                        * np.sqrt(excess[open_levels])) / gamma(1.5)


def partition(beta):
    """Closed-form partition function, valid for complex beta."""
    q = np.sqrt(np.pi) * (beta * ROT_B)**(-1.5) / SYMMETRY
    for quantum, degeneracy in MODES:
        q = q * (1 - np.exp(-beta * quantum * 1e-3))**(-degeneracy)
    return q


def bromwich(energy, activation, prefactor):
    """Gaussian-averaged inverse transform of prefactor*exp(-beta*act)*Q."""
    step = 0.2
    line = 10.0 / (energy - activation + 0.6)
    beta = line + 1j * np.arange(-2250, 2251) * step
    transform = prefactor * np.exp(-beta * activation) * partition(beta)
    kernel = np.exp(0.5 * (WIDTH * beta)**2 + beta * energy)
    return float(np.sum(transform * kernel).real * step / (2 * np.pi))


def gaussian_average(values, grid, cell, energy):
    weight = np.exp(-0.5 * ((grid - energy) / WIDTH)**2)
    return np.sum(values * weight) * cell / (WIDTH * np.sqrt(2 * np.pi))


def thermal_rate(k, rho, grid, temperature, omega=None):
    """Thermal average of k, or strong-collision fall-off rate."""
    weight = rho * np.exp(-grid / (KB * temperature))
    effective = k if omega is None else k * omega / (k + omega)
    return np.sum(weight * effective) / np.sum(weight)


cell = 0.5e-3
counts = vibrational_counts(2)
grid = (np.arange(len(counts)) + 0.5) * cell
rho = cell_density(counts, cell)
rho_shifted = cell_density(counts, cell, shift=E_INF)
k_micro = A * rho_shifted / rho

# Forward road: counted states against the closed-form partition function.
forward_error = 0.0
for temperature in (700.0, 1000.0, 1300.0):
    beta = 1 / (KB * temperature)
    flux = np.sum(k_micro * rho * np.exp(-beta * grid)) * cell
    ratio = flux / partition(beta) / (A * np.exp(-beta * E_INF))
    forward_error = max(forward_error, abs(ratio - 1))
assert forward_error < 1e-4

# Inverse road: contour integrals against shifted and unshifted counts.
table = []
inverse_error = 0.0
for energy in (2.7, 3.0, 3.5, 4.0):
    inverted = bromwich(energy, E_INF, A) / bromwich(energy, 0.0, 1.0)
    counted = (A * gaussian_average(rho_shifted, grid, cell, energy)
               / gaussian_average(rho, grid, cell, energy))
    inverse_error = max(inverse_error, abs(inverted / counted - 1))
    direct = (A * point_density(counts, cell, energy - E_INF)
              / point_density(counts, cell, energy))
    assert abs(np.interp(energy, grid, k_micro) / direct - 1) < 0.01
    table.append((energy, direct, inverted))
assert inverse_error < 5e-4

# No reactive states below threshold; negative activation is inadmissible.
below = bromwich(E_INF - 0.2, E_INF, A)
above = bromwich(E_INF + 0.2, E_INF, A)
assert abs(below / above) < 1e-8
forbidden = bromwich(-0.15, -0.30, A)
assert forbidden > 0.01 * above

# Classical power-law density gives the Kassel rate: symbolic transform.
a, b, e = sp.symbols("a b e", positive=True)
for s in (3, 5):
    integrand = sp.expand(sp.expand((1 - a / e)**(s - 1)) * e**(s - 1))
    average = sp.integrate(integrand * sp.exp(-b * e), (e, a, sp.oo))
    average = average * b**s / sp.factorial(s - 1)
    assert sp.simplify(average * sp.exp(a * b) - 1) == 0
kassel_power = sum(d for _, d in MODES) + 0.5
kassel = A * (1 - E_INF / 3.5)**kassel_power
assert table[2][1] > kassel

# Mean energy of reacting molecules, against the derivative of ln Q.
beta_ref = 1 / (KB * T_REF)
db = 1e-4 * beta_ref
mean_thermal = -(np.log(partition(beta_ref + db))
                 - np.log(partition(beta_ref - db))) / (2 * db)
reactive = k_micro * rho * np.exp(-beta_ref * grid)
mean_reacting = np.sum(reactive * grid) / np.sum(reactive)
assert abs(mean_reacting - mean_thermal - E_INF) < 1e-4

# Fall-off in nitrogen, hard-sphere collision frequency.
diameter = 0.40e-9
mass_reactant, mass_bath = 32.0, 28.0
reduced = mass_reactant * mass_bath / (mass_reactant + mass_bath)
speed = np.sqrt(8 * sc.k * T_REF / (np.pi * reduced * sc.atomic_mass))
omega_torr = np.pi * diameter**2 * speed * sc.torr / (sc.k * T_REF)
k_high = thermal_rate(k_micro, rho, grid, T_REF)
pressures = (1, 10, 100, 760)
k_uni = [thermal_rate(k_micro, rho, grid, T_REF, p * omega_torr)
         for p in pressures]
k_low = omega_torr * thermal_rate((k_micro > 0) * 1.0, rho, grid, T_REF)
assert all(x < y for x, y in zip(k_uni, k_uni[1:] + [k_high]))
assert k_uni[0] < k_low
double_a = thermal_rate(2 * k_micro, rho, grid, T_REF, omega_torr) / k_uni[0]
assert 1 < double_a < 1.1
weak = thermal_rate(k_micro, rho, grid, T_REF, 0.2 * omega_torr) / k_uni[0]

# Convergence with the energy cell.
coarse_cell = 1e-3
coarse_counts = vibrational_counts(1)
coarse_grid = (np.arange(len(coarse_counts)) + 0.5) * coarse_cell
coarse_rho = cell_density(coarse_counts, coarse_cell)
coarse_k = A * cell_density(coarse_counts, coarse_cell,
                            shift=E_INF) / coarse_rho
coarse_uni = thermal_rate(coarse_k, coarse_rho, coarse_grid,
                          T_REF, omega_torr)
cell_shift = coarse_uni / k_uni[0] - 1
assert abs(cell_shift) < 2e-3

# Anharmonic stretches, with 4 meV lowering per Morse term.
counts_anh = vibrational_counts(2, 4)
rho_anh = cell_density(counts_anh, cell)
k_anh = A * cell_density(counts_anh, cell, shift=E_INF) / rho_anh
anh_uni = thermal_rate(k_anh, rho_anh, grid, T_REF, omega_torr) / k_uni[0]
anh_micro = np.interp(3.0, grid, k_anh) / np.interp(3.0, grid, k_micro)

# Two active rotational degrees of freedom instead of three.
rho_two = cell_density(counts, cell, power=1.0)
k_two = A * cell_density(counts, cell, power=1.0, shift=E_INF) / rho_two
two_uni = thermal_rate(k_two, rho_two, grid, T_REF, omega_torr) / k_uni[0]
two_micro = np.interp(3.0, grid, k_two) / np.interp(3.0, grid, k_micro)

# Prefactor linear in T, matched in value and slope at T_REF.
threshold_linear = E_INF - KB * T_REF
k_linear = (A / np.e * beta_ref
            * cell_density(counts, cell, power=2.5, shift=threshold_linear)
            / rho)
thermal_difference = 0.0
for temperature in (900.0, 1000.0, 1100.0):
    calculated = thermal_rate(k_linear, rho, grid, temperature)
    law = (A / np.e * temperature / T_REF
           * np.exp(-threshold_linear / (KB * temperature)))
    assert abs(calculated / law - 1) < 1e-4
    arrhenius = A * np.exp(-E_INF / (KB * temperature))
    thermal_difference = max(thermal_difference,
                             abs(calculated / arrhenius - 1))
assert thermal_difference < 0.01
linear_uni = thermal_rate(k_linear, rho, grid, T_REF, omega_torr) / k_uni[0]
linear_micro = [np.interp(x, grid, k_linear) / np.interp(x, grid, k_micro)
                for x in (2.6, 3.0)]
linear_below = np.interp(2.45, grid, k_linear)
assert linear_below > 0 and np.interp(2.45, grid, k_micro) == 0
assert abs(linear_uni - 1) > 10 * thermal_difference

barrier_quantum = 0.10
wigner = 1 + (barrier_quantum * beta_ref)**2 / 24

print(f"prefactor A = {A:.1e} 1/s")
print(f"activation energy = {E_INF:.2f} eV")
print(f"activation energy = {E_INF * sc.e * sc.N_A / 1000:.1f} kJ/mol")
for quantum, degeneracy in MODES:
    print(f"mode quantum = {quantum} meV, degeneracy {degeneracy}")
print(f"rotational constant = {ROT_B * 1000:.2f} meV")
print(f"rotational symmetry number = {SYMMETRY}")
print(f"temperature = {T_REF:.0f} K")
print(f"thermal energy kB*T = {KB * T_REF:.5f} eV")
print(f"Gaussian averaging width = {WIDTH * 1000:.0f} meV")
for energy, direct, inverted in table:
    print(f"E = {energy:.1f} eV: k(E) = {direct:.3e} 1/s, "
          f"averaged inversion = {inverted:.3e} 1/s")
print(f"rho(0.5 eV) = {point_density(counts, cell, 0.5):.3e} 1/eV")
print(f"rho(3.0 eV) = {point_density(counts, cell, 3.0):.3e} 1/eV")
print(f"largest forward relative error = {forward_error:.1e}")
print(f"largest inversion relative error = {inverse_error:.1e}")
print(f"Kassel exponent = {kassel_power:.1f}")
print(f"classical Kassel k(3.5 eV) = {kassel:.3e} 1/s")
print(f"mean thermal energy = {mean_thermal:.4f} eV")
print(f"mean energy of reacting molecules = {mean_reacting:.4f} eV")
print(f"high-pressure rate = {k_high:.2f} 1/s")
print(f"collision diameter = {diameter * 1e9:.2f} nm")
print(f"masses: reactant {mass_reactant:.0f} u, bath {mass_bath:.0f} u")
print(f"collision frequency at 1 Torr = {omega_torr:.3e} 1/s")
for pressure, rate in zip(pressures, k_uni):
    print(f"{pressure} Torr: k_uni = {rate:.4g} 1/s, "
          f"k_uni/k_inf = {rate / k_high:.3e}")
print(f"low-pressure-limit rate at 1 Torr = {k_low:.4g} 1/s")
print(f"k_uni factor at 1 Torr, doubled A = {double_a:.4f}")
print(f"k_uni shift, 1 meV against 0.5 meV cell = {cell_shift:.1e}")
print("Neglected effects: factors on k_uni at 1 Torr, k(E) or k_inf")
print(f"collision efficiency 0.2: k_uni factor = {weak:.3f}")
print(f"4 meV stretch anharmonicity: k_uni factor = {anh_uni:.3f}")
print(f"4 meV stretch anharmonicity: k(3.0 eV) factor = {anh_micro:.3f}")
print(f"two active rotations: k_uni factor = {two_uni:.3f}")
print(f"two active rotations: k(3.0 eV) factor = {two_micro:.3f}")
print(f"linear-T prefactor: threshold = {threshold_linear:.4f} eV")
print(f"linear-T: largest k_inf change at 900, 1000, 1100 K = "
      f"{100 * thermal_difference:.2f} %")
print(f"linear-T prefactor: k(2.6 eV) factor = {linear_micro[0]:.3f}")
print(f"linear-T prefactor: k(3.0 eV) factor = {linear_micro[1]:.3f}")
print(f"linear-T prefactor: k(2.45 eV) = {linear_below:.3e} 1/s")
print(f"linear-T prefactor: k_uni factor = {linear_uni:.3f}")
print(f"assumed barrier quantum = {barrier_quantum:.2f} eV")
print(f"Wigner tunnelling factor on k_inf = {wigner:.3f}")
print("every check passed")
```

Running it gives:

```
prefactor A = 3.0e+15 1/s
activation energy = 2.50 eV
activation energy = 241.2 kJ/mol
mode quantum = 270 meV, degeneracy 4
mode quantum = 120 meV, degeneracy 2
mode quantum = 113 meV, degeneracy 3
rotational constant = 0.35 meV
rotational symmetry number = 12
temperature = 1000 K
thermal energy kB*T = 0.08617 eV
Gaussian averaging width = 20 meV
E = 2.7 eV: k(E) = 5.556e+09 1/s, averaged inversion = 5.751e+09 1/s
E = 3.0 eV: k(E) = 6.480e+10 1/s, averaged inversion = 6.612e+10 1/s
E = 3.5 eV: k(E) = 6.089e+11 1/s, averaged inversion = 6.119e+11 1/s
E = 4.0 eV: k(E) = 2.459e+12 1/s, averaged inversion = 2.466e+12 1/s
rho(0.5 eV) = 1.241e+06 1/eV
rho(3.0 eV) = 5.748e+10 1/eV
largest forward relative error = 2.7e-06
largest inversion relative error = 3.1e-06
Kassel exponent = 9.5
classical Kassel k(3.5 eV) = 2.035e+10 1/s
mean thermal energy = 0.3828 eV
mean energy of reacting molecules = 2.8828 eV
high-pressure rate = 754.53 1/s
collision diameter = 0.40 nm
masses: reactant 32 u, bath 28 u
collision frequency at 1 Torr = 5.780e+06 1/s
1 Torr: k_uni = 0.7868 1/s, k_uni/k_inf = 1.043e-03
10 Torr: k_uni = 7.512 1/s, k_uni/k_inf = 9.955e-03
100 Torr: k_uni = 55.52 1/s, k_uni/k_inf = 7.358e-02
760 Torr: k_uni = 194.9 1/s, k_uni/k_inf = 2.583e-01
low-pressure-limit rate at 1 Torr = 0.7913 1/s
k_uni factor at 1 Torr, doubled A = 1.0028
k_uni shift, 1 meV against 0.5 meV cell = 3.4e-05
Neglected effects: factors on k_uni at 1 Torr, k(E) or k_inf
collision efficiency 0.2: k_uni factor = 0.201
4 meV stretch anharmonicity: k_uni factor = 1.060
4 meV stretch anharmonicity: k(3.0 eV) factor = 0.927
two active rotations: k_uni factor = 0.502
two active rotations: k(3.0 eV) factor = 1.963
linear-T prefactor: threshold = 2.4138 eV
linear-T: largest k_inf change at 900, 1000, 1100 K = 0.58 %
linear-T prefactor: k(2.6 eV) factor = 1.564
linear-T prefactor: k(3.0 eV) factor = 0.966
linear-T prefactor: k(2.45 eV) = 1.171e+08 1/s
linear-T prefactor: k_uni factor = 1.978
assumed barrier quantum = 0.10 eV
Wigner tunnelling factor on k_inf = 1.056
every check passed
```
